## Appendix: Equality of temperature, pressure and chemical potential from the entropy maximum

### 1. Premises and conventions

Two subsystems, $A$ and $B$, are separated by a wall and enclosed in a rigid, insulating and impermeable outer container. The derivation rests on the following premises.

1. Each subsystem is homogeneous and in internal equilibrium. Its state is fixed by its internal energy $U$, its volume $V$ and the amounts $n_i$ of its chemical species, measured in moles.
2. The entropy of each subsystem is a differentiable function $S(U,V,\{n_i\})$, and its temperature is positive.
3. Entropy, energy, volume and amount are additive over the two subsystems. The wall itself holds no energy, volume, entropy or matter, and it moves without friction.
4. No chemical reaction takes place, so the total amount of every species is fixed.
5. Second law: in the isolated composite, a spontaneous change raises the total entropy. At equilibrium the total entropy is a maximum over all states that the wall allows at the fixed totals.

Subscripts $A$ and $B$ name the subsystem, and $n_{i,A}$ is the amount of species $i$ in $A$. Chemical potentials are molar quantities. The increments $dU_A$, $dV_A$ and $dn_{i,A}$ are counted positive when $A$ gains.

Temperature, pressure and chemical potential are defined from the energy $U(S,V,\{n_i\})$:

$$
T=\left(\frac{\partial U}{\partial S}\right)_{V,n},\qquad
P=-\left(\frac{\partial U}{\partial V}\right)_{S,n},\qquad
\mu_i=\left(\frac{\partial U}{\partial n_i}\right)_{S,V,n_{j\ne i}} .
$$

### 2. The differential of the total entropy

The definitions give, for either subsystem,

$$
dU=T\,dS-P\,dV+\sum_i\mu_i\,dn_i .
$$

Since $T>0$, this can be solved for the entropy increment:

$$
dS=\frac{1}{T}\,dU+\frac{P}{T}\,dV-\sum_i\frac{\mu_i}{T}\,dn_i .
\tag{1}
$$

The totals $U=U_A+U_B$, $V=V_A+V_B$ and $n_i=n_{i,A}+n_{i,B}$ are fixed. Hence

$$
dU_B=-dU_A,\qquad dV_B=-dV_A,\qquad dn_{i,B}=-dn_{i,A}.
\tag{2}
$$

Equation (1) is written once for $A$ and once for $B$, and the two are added. Substituting (2) in the part belonging to $B$ reverses the sign of each of its terms, so that

$$
dS_{\rm tot}=
\left(\frac1{T_A}-\frac1{T_B}\right)dU_A
+\left(\frac{P_A}{T_A}-\frac{P_B}{T_B}\right)dV_A
-\sum_i\left(\frac{\mu_{i,A}}{T_A}-\frac{\mu_{i,B}}{T_B}\right)dn_{i,A}.
\tag{3}
$$

Each bracket, taken with the sign before it, is the rate at which the total entropy changes when one quantity is transferred to $A$ and the others stay in place.

### 3. Conditions at the maximum

Let $X$ be one of the quantities $U_A$, $V_A$, $n_{i,A}$, and let $k$ be its coefficient in (3), including the sign. Suppose that the wall lets $X$ vary in both directions while the other quantities are held fixed. A small change $\varepsilon$ of $X$ then gives

$$
\Delta S_{\rm tot}=k\,\varepsilon+o(\varepsilon).
$$

If $k$ were not zero, an $\varepsilon$ of the same sign as $k$ and of sufficiently small size would make $\Delta S_{\rm tot}$ positive. The state would not be a maximum. Therefore $k=0$ for every quantity that can be exchanged independently.

**Energy.** A diathermal wall allows $dU_A$ of either sign at fixed volumes and amounts. The first bracket in (3) must vanish:

$$
\frac1{T_A}=\frac1{T_B}\quad\Longrightarrow\quad T_A=T_B .
\tag{4}
$$

**Volume.** If the diathermal wall is also movable, $dV_A$ is a second independent increment, and

$$
\frac{P_A}{T_A}=\frac{P_B}{T_B}.
$$

With (4), the common temperature cancels:

$$
P_A=P_B .
\tag{5}
$$

The equality of pressures thus uses two conditions. Stationarity in $V_A$ alone equates the ratios $P/T$; the exchange of energy turns this into an equality of pressures.

**Matter.** If the diathermal wall is permeable to species $i$, and both subsystems contain it, $dn_{i,A}$ can have either sign. Its coefficient must vanish, and (4) again removes the temperature:

$$
\frac{\mu_{i,A}}{T_A}=\frac{\mu_{i,B}}{T_B}
\quad\Longrightarrow\quad
\mu_{i,A}=\mu_{i,B}.
\tag{6}
$$

A quantity that the wall holds fixed has a zero increment in (3). Its coefficient is multiplied by zero, so (3) gives no separate condition on it. For diathermal walls the results are:

| Wall | Free increments | Conditions at equilibrium |
|---|---|---|
| rigid, impermeable | $dU_A$ | $T_A=T_B$ |
| movable, impermeable | $dU_A,\ dV_A$ | $T_A=T_B,\ P_A=P_B$ |
| rigid, permeable to $i$ | $dU_A,\ dn_{i,A}$ | $T_A=T_B,\ \mu_{i,A}=\mu_{i,B}$ |
| movable, permeable to $i$ | $dU_A,\ dV_A,\ dn_{i,A}$ | all three equalities |

The entries with $\mu_i$ presuppose that the maximum lies at nonzero amounts of $i$ on both sides. If it lies at $n_{i,B}=0$, then $A$ can only lose species $i$, so $dn_{i,A}\le0$. At equal temperatures, the requirement $dS_{\rm tot}\le0$ then gives the inequality $\mu_{i,A}\le\mu_{i,B}$ in place of (6).

### 4. Direction of spontaneous change

Away from equilibrium, $dS_{\rm tot}>0$ fixes the direction of a transfer. Three cases follow from (3).

- **Energy alone.** The condition is $(1/T_A-1/T_B)\,dU_A>0$. If $T_A>T_B$, the bracket is negative and $dU_A<0$: energy leaves the hotter subsystem.
- **Volume at equal temperature.** With $T_A=T_B=T$ and fixed amounts, the condition is $(P_A-P_B)\,dV_A/T>0$. The subsystem at higher pressure expands.
- **One species at equal temperature.** Let the volumes be fixed or the pressures equal, so that the volume term vanishes. Then

$$
-\frac{\mu_{i,A}-\mu_{i,B}}{T}\,dn_{i,A}>0 .
\tag{7}
$$

If $\mu_{i,A}>\mu_{i,B}$, then $dn_{i,A}<0$: matter flows from high to low chemical potential.

When several species cross the wall together under the conditions of the third case, the second law requires

$$
\sum_i(\mu_{i,A}-\mu_{i,B})\,dn_{i,A}<0 .
$$

This restricts the sum and does not fix the sign of each term separately. When the temperatures differ, the coefficient of $dn_{i,A}$ contains $\mu_i/T$, and the energy term also contributes. The sign of $\mu_{i,A}-\mu_{i,B}$ alone then does not determine the direction.

### 5. From a stationary point to a maximum

The equalities make the total entropy stationary. They also guarantee a maximum if $S_{\rm tot}$ is a concave function of the free quantities on a convex domain. To see this, draw a straight line from the stationary point to any other allowed state. Along this line the entropy is a concave function of one parameter, with zero slope at its start. The slope of a concave function does not increase, so the entropy nowhere exceeds its starting value.

Concavity can be checked explicitly for mixtures of ideal gases with constant heat capacities. Let $c_iR$ be the molar heat capacity of species $i$ at constant volume, where $R$ is the gas constant. With energies counted so that $U$ is proportional to $T$, the model is

$$
U=RT\sum_i c_in_i,\qquad
S=R\sum_i n_i\left[c_i\ln\frac{T}{T_0}+\ln\frac{V}{n_iv_0}+s_i\right].
\tag{8}
$$

Here $T_0$ and $v_0$ are a reference temperature and a reference molar volume, and $s_i$ is a dimensionless constant of the species.

At fixed amounts and volume, $dS=R\sum_i c_in_i\,dT/T$ and $dU=R\sum_i c_in_i\,dT$. Their ratio is $1/T$, as (1) requires. The derivative with respect to volume at fixed $U$ is

$$
\frac PT=\frac{R}{V}\sum_i n_i ,
\tag{9}
$$

which is the ideal-gas law.

For the chemical potential, $n_i$ varies at fixed $U$ and $V$. The temperature then changes according to

$$
\left(\frac{\partial T}{\partial n_i}\right)_{U,V}=-\frac{c_iT}{\sum_j c_jn_j}.
$$

This change of temperature contributes $-c_iR$ to $\partial S/\partial n_i$, besides the term $c_iR\ln(T/T_0)$. Differentiating $n_i\ln[V/(n_iv_0)]$ contributes a further $-R$ besides the logarithm. Since $\mu_i=-T(\partial S/\partial n_i)_{U,V}$,

$$
\mu_i=RT\left[c_i+1-s_i-c_i\ln\frac{T}{T_0}-\ln\frac{V}{n_iv_0}\right].
\tag{10}
$$

At equal temperatures, all terms but the last cancel between the two sides:

$$
\mu_{i,A}-\mu_{i,B}=RT\ln\frac{n_{i,A}/V_A}{n_{i,B}/V_B}.
\tag{11}
$$

A species in this model therefore flows from high to low concentration under the conditions of (7). As $n_{i,B}$ tends to zero at fixed $n_{i,A}>0$, the difference grows without bound. A permeable wall consequently cannot leave the species absent from $B$ at equilibrium.

For a movable, diathermal and impermeable piston, the free quantities are $U_A$ and $V_A$. Let $C=R\sum_i c_in_i$ be the total heat capacity of a chamber at constant volume. Because $T=U/C$, the derivative of $1/T$ with respect to $U$ is $-1/(CT^2)$. The second derivatives of the total entropy are

$$
\frac{\partial^2S_{\rm tot}}{\partial U_A^2}
=-\frac1{C_AT_A^2}-\frac1{C_BT_B^2},\qquad
\frac{\partial^2S_{\rm tot}}{\partial V_A^2}
=-\frac{R\,n_A}{V_A^2}-\frac{R\,n_B}{V_B^2},
\tag{12}
$$

where $n_A$ and $n_B$ are the total amounts in the chambers. The mixed derivative vanishes, because (9) makes $P/T$ independent of energy at fixed volume and amounts. Both derivatives in (12) are negative for positive heat capacities and amounts. The entropy is strictly concave on the rectangle $0<U_A<U$, $0<V_A<V$, which is convex. A stationary point there is the unique maximum.

### 6. Nitrogen and carbon dioxide separated by a piston

Chamber $A$ contains $\mathrm{N_2}$ and chamber $B$ contains $\mathrm{CO_2}$. Both are treated as ideal gases of the form (8), with assumed constant heat-capacity coefficients $c_A=$ 2.5 and $c_B=$ 3.5. The piston is first clamped and insulated. It is then released and made diathermal, while remaining impermeable. The initial amounts are $n_A=$ 2 mol and $n_B=$ 1 mol; the initial temperatures and volumes are listed in the table below.

**Initial tendency.** The coefficients of $dU_A$ and $dV_A$ in (3) are initially

$$
\frac1{T_A}-\frac1{T_B}=−8.33 × 10⁻⁴\ \mathrm{K^{-1}},\qquad
\frac{P_A}{T_A}-\frac{P_B}{T_B}=554\ \mathrm{J\,K^{-1}\,m^{-3}} .
$$

The first is negative and the second positive. A loss of energy by the nitrogen and a gain of volume by it each raise the total entropy.

**Final state.** In the final state the piston is at rest, and the whole energy again belongs to the gases. With $C_A=c_An_AR$ and $C_B=c_Bn_BR$, conservation of energy and the common temperature $T_f$ give

$$
C_AT_A+C_BT_B=(C_A+C_B)T_f
\quad\Longrightarrow\quad
T_f=\frac{C_AT_A+C_BT_B}{C_A+C_B}.
\tag{13}
$$

Here $T_A$ and $T_B$ are the initial temperatures. Equal pressure at equal temperature means equal molar concentration, $n_A/V_{A,f}=n_B/V_{B,f}$. With the fixed total volume,

$$
V_{A,f}=\frac{n_A}{n_A+n_B}V,\qquad
V_{B,f}=\frac{n_B}{n_A+n_B}V,\qquad
P_f=\frac{(n_A+n_B)RT_f}{V}.
\tag{14}
$$

| Quantity | $\mathrm{N_2}$, initial | $\mathrm{CO_2}$, initial | $\mathrm{N_2}$, final | $\mathrm{CO_2}$, final |
|---|---:|---:|---:|---:|
| Temperature / K | 400 | 300 | 359 | 359 |
| Volume / m³ | 0.02 | 0.03 | 0.0333 | 0.0167 |
| Pressure / kPa | 333 | 83.1 | 179 | 179 |

The nitrogen has lost 1710 J of energy and gained 0.0133 m³ of volume, in the directions indicated by the initial coefficients.

**Entropy produced.** In this model the coefficient of $dU_A$ depends on energy alone, and that of $dV_A$ on volume alone. Integrating (3) from the initial to the final state therefore gives two separate contributions:

$$
\Delta S_U=C_A\ln\frac{T_f}{T_A}+C_B\ln\frac{T_f}{T_B},\qquad
\Delta S_V=R\left[n_A\ln\frac{V_{A,f}}{V_A}+n_B\ln\frac{V_{B,f}}{V_B}\right].
\tag{15}
$$

Their values are $\Delta S_U=$ 0.694 J/K and $\Delta S_V=$ 3.61 J/K. Both are positive, and their sum is 4.30 J/K. By the concavity shown in (12), no other position of the piston or division of the energy gives a larger total entropy at these amounts.

**Chemical potentials.** The piston fixes the amount of each gas in each chamber, so (6) is not required. To release this constraint, let the piston be clamped at its final position and made permeable to both gases. The total energy and total amounts are unchanged, so by (8) the common temperature remains $T_f$. By (11), each gas flows until its concentration is the same on both sides. At fixed $T_f$, the second derivative of the entropy with respect to $n_{i,A}$ is $-R(1/n_{i,A}+1/n_{i,B})$, and there are no mixed derivatives between the species. The uniform state is therefore the maximum.

Each gas now occupies the whole volume $V$, and (8) gives the further increase

$$
\Delta S_{\rm mix}=R\left[n_A\ln\frac{V}{V_{A,f}}+n_B\ln\frac{V}{V_{B,f}}\right]
=15.9\ \mathrm{J\,K^{-1}} .
\tag{16}
$$

The state with the impermeable piston was thus a maximum under its constraint, with equal temperatures and pressures. Permitting the exchange of matter adds the equality of each gas's chemical potential and leads to a state of higher entropy.